# The Pierce limit of a neutralised electron beam: notes in the margin

> **The annotated statement.** A cold electron beam, neutralised by fixed ions, crosses the space between two short-circuited plane electrodes a distance $L$ apart. Below $\omega_p L/v_0=\pi$ it has no growing mode. Just above this value it has one that grows without oscillating. For a beam accelerated through a voltage $V$ the limiting current density is
> $$J_P=2\pi^2\varepsilon_0\sqrt{\frac{2e}{m}}\,\frac{V^{3/2}}{L^2}=\frac{9\pi^2}{2}\,J_C ,$$
> where $J_C$ is the Child current density for the same $V$ and $L$.

## 1. At "cold", "neutralised" and "fixed"

The model is one-dimensional, electrostatic, Newtonian and collisionless. The electrodes at $x=0$ and $x=L$ let the beam through. Electrons have charge $-e$ and mass $m$, and all electrons at one place have the same velocity. $J$ denotes the magnitude of the current density. Ions of charge $+e$ have the uniform, constant density $n_0$. Slow electrons released by ionisation are taken to be absent.

With electron density $n$, velocity $v$ and potential $\phi$, the equations are

$$\partial_t n+\partial_x(nv)=0,\qquad \partial_t v+v\,\partial_x v=\frac em\,\partial_x\phi,\qquad \partial_x^2\phi=\frac{e}{\varepsilon_0}(n-n_0).$$

The state $n=n_0$, $v=v_0>0$, $\phi=$ constant solves them and puts both electrodes at one potential. The voltage $V$ is therefore not applied between these electrodes. It lies between the electron source and the entrance electrode, and fixes $v_0$ through $\tfrac12 mv_0^2=eV$ for electrons that start at rest.

## 2. At "growing mode"

Add small perturbations $n_1,v_1,\phi_1$ and keep terms of first order:

$$(\partial_t+v_0\partial_x)n_1+n_0\partial_xv_1=0,\quad (\partial_t+v_0\partial_x)v_1=\frac em\partial_x\phi_1,\quad \partial_x^2\phi_1=\frac{e}{\varepsilon_0}n_1 .$$

Let every perturbation vary as $e^{\gamma t}$, with $\gamma$ possibly complex. A positive real part of $\gamma$ means growth; a nonzero imaginary part means oscillation. Define

$$\xi=\frac xL,\quad \sigma=\frac{\gamma L}{v_0},\quad \alpha=\frac{\omega_pL}{v_0},\quad \omega_p^2=\frac{n_0e^2}{\varepsilon_0m},$$

$$N=\frac{n_1}{n_0},\quad U=\frac{v_1}{v_0},\quad \Phi=\frac{e\phi_1}{mv_0^2}.$$

With a prime for $d/d\xi$ and $D=\sigma+d/d\xi$, the three equations become

$$DN+U'=0,\qquad DU=\Phi',\qquad \Phi''=\alpha^2N .$$

The single parameter $\alpha$ is the phase, in radians, through which a plasma oscillation advances while an electron crosses the gap.

## 3. At "short-circuited": four conditions, and where they belong

Both electron equations carry information at the velocity $v_0$, towards larger $x$. Their data therefore belong at the entrance. The source delivers an unmodulated beam, so

$$N(0)=0,\qquad U(0)=0 .$$

Nothing is prescribed for the electrons at the exit. Poisson's equation needs two further conditions, which the short circuit supplies:

$$\Phi(0)=0,\qquad \Phi(1)=0 .$$

The last condition links the exit back to the entrance. Charge anywhere in the gap changes the field at $x=0$ at once, and that field acts on electrons which are just entering.

## 4. From the equations to one condition on $\sigma$

Apply $D$ to the continuity equation. Because $\sigma$ is constant, $D$ commutes with $d/d\xi$, and

$$D^2N=-(DU)'=-\Phi''=-\alpha^2N .$$

Put $N=e^{-\sigma\xi}w$. Then $DN=e^{-\sigma\xi}w'$, so that $w''+\alpha^2w=0$. The entrance condition $N(0)=0$ leaves

$$N=A\,e^{-\sigma\xi}\sin\alpha\xi .$$

The field at the entrance is not free. At $\xi=0$ the continuity equation gives $U'(0)=-N'(0)=-\alpha A$. Since $U(0)=0$, the momentum equation gives

$$\Phi'(0)=U'(0)=-\alpha A .$$

Integrate $\Phi''=\alpha^2N$ twice, starting from $\Phi(0)=0$ and this slope:

$$\Phi(\xi)=-\alpha A\,\xi+\alpha^2A\int_0^\xi(\xi-y)\,e^{-\sigma y}\sin\alpha y\,dy .$$

No equation has been lost on the way. Define $U$ by $U'=-DN$ and $U(0)=0$. The difference $DU-\Phi'$ then has the derivative $-D^2N-\alpha^2N=0$ and vanishes at $\xi=0$, so the momentum equation holds throughout the gap.

If $A=0$, all perturbations vanish. For a mode, $A\neq0$, and $\Phi(1)=0$ may be divided by $-\alpha A$:

$$G(\sigma)\equiv1-\alpha\int_0^1(1-y)\,e^{-\sigma y}\sin\alpha y\,dy=0 .$$

This is the dispersion relation. Its value at $\sigma=0$ follows from one integration by parts:

$$G(0)=1-\alpha\left(\frac1\alpha-\frac{\sin\alpha}{\alpha^2}\right)=\frac{\sin\alpha}{\alpha}.$$

## 5. The same relation without an integral

For real $\sigma$ the integral in $G$ is the imaginary part of

$$\int_0^1(1-y)e^{-qy}dy=\frac1q-\frac{1-e^{-q}}{q^2},\qquad q=\sigma-i\alpha .$$

Take the imaginary part, insert it in $G$ and multiply by $(\sigma^2+\alpha^2)^2$. The result is

$$\sigma^2(\sigma^2+\alpha^2)+2\sigma\alpha^2\left(1-e^{-\sigma}\cos\alpha\right)+\alpha(\alpha^2-\sigma^2)e^{-\sigma}\sin\alpha=0 .$$

Both sides of this reduction are analytic in $\sigma$, so it extends to complex $\sigma$. The multiplication adds spurious roots at $\sigma=\pm i\alpha$, which must be checked against $G$ itself. They do not affect a search along positive real $\sigma$.

## 6. At "below $\pi$ it has no growing mode"

A root at $\sigma=0$ for $\alpha=\pi$ marks a possible boundary. It does not yet show that the beam is stable below it, because a complex pair of roots might already have crossed into the growing half-plane. The integral form of $G$ excludes this.

Let $0<\alpha<\pi$ and $\operatorname{Re}\sigma\ge0$. On $0<y<1$ the factor $(1-y)\sin\alpha y$ is positive, and $|e^{-\sigma y}|\le1$. Hence

$$\left|\alpha\int_0^1(1-y)e^{-\sigma y}\sin\alpha y\,dy\right|\le\alpha\int_0^1(1-y)\sin\alpha y\,dy=1-\frac{\sin\alpha}{\alpha}<1 .$$

The integral term cannot equal 1, so $G$ has no root with $\operatorname{Re}\sigma\ge0$. Growing modes, oscillating or not, are excluded together with undamped ones.

At $\alpha=\pi$ the right-hand bound equals 1. Equality on the left then requires $e^{-\sigma y}=1$ throughout the gap, up to a constant phase that must itself be 1 for a root. Thus $\sigma=0$ is the sole root with $\operatorname{Re}\sigma\ge0$.

## 7. At "grows without oscillating"

Let $\pi<\alpha<2\pi$ and follow $G$ along the positive real axis. At the origin $G(0)=\sin\alpha/\alpha<0$. For large $\sigma$ the integral term is bounded by

$$\alpha\int_0^1e^{-\sigma y}dy<\frac{\alpha}{\sigma},$$

so $G\to1$. Since $G$ is real and continuous on this axis, it vanishes at some $\sigma>0$. That root is a mode with real, positive $\gamma$: an aperiodic instability. With section 6, this makes $\alpha=\pi$ the stability boundary.

## 8. What the marginal mode looks like

With $\sigma=0$ the momentum equation gives $U'=\Phi'$, and the entrance conditions give $U=\Phi$. Continuity gives $N=-U$. Poisson's equation then reads

$$\Phi''+\alpha^2\Phi=0,\qquad \Phi(0)=\Phi(1)=0 .$$

Its smallest positive eigenvalue parameter is $\alpha=\pi$, with

$$\Phi=-A\sin\pi\xi,\qquad U=-A\sin\pi\xi,\qquad N=A\sin\pi\xi .$$

For $A>0$ the potential dips in the middle of the gap. Electrons are slower there, their density is higher, and the added negative charge is what sustains the dip. At $\alpha=\pi$ this loop closes to first order without any change in time. For $A<0$ all three signs reverse, so the linear theory selects no preferred direction of departure.

## 9. How fast the mode starts to grow

Near the boundary, expand $G(\sigma,\alpha)$ about $\sigma=0$, $\alpha=\pi$. From $G(0)=\sin\alpha/\alpha$,

$$\frac{\partial G}{\partial\alpha}=-\frac1\pi .$$

Differentiation under the integral, followed by two integrations by parts, gives

$$\frac{\partial G}{\partial\sigma}=\pi\int_0^1y(1-y)\sin\pi y\,dy=\frac{4}{\pi^2}.$$

This slope is not zero, so a smooth branch of roots passes through the boundary point, with

$$\sigma=\frac\pi4(\alpha-\pi)+O\big((\alpha-\pi)^2\big).$$

The positive sign confirms that the branch enters the growing half-plane as $\alpha$ increases through $\pi$.

## 10. What the wire contributes

The perturbation of the total current density, counted along $+x$, is

$$j_1=\varepsilon_0\partial_tE_1-e(n_0v_1+v_0n_1),\qquad E_1=-\partial_x\phi_1 .$$

Poisson's equation and continuity give $\partial_xj_1=0$, so its value at the entrance holds across the gap. There $n_1=v_1=0$, and $j_1=\varepsilon_0\gamma E_1(0)$.

Suppose the external circuit were to hold the total current constant instead of the voltage. Then $j_1=0$ would replace $\Phi(1)=0$. For $\gamma\ne0$ this requires $E_1(0)=0$, hence $\Phi'(0)=-\alpha A=0$ and $A=0$. No growing mode would remain. The instability found here thus relies on charge moving through the short circuit.

## 11. At "limiting current density"

The beam carries $J=en_0v_0$. At fixed $V$ and $L$, the definition of $\alpha$ gives

$$\alpha^2=\frac{n_0e^2L^2}{\varepsilon_0mv_0^2}=\frac{eL^2}{\varepsilon_0mv_0^3}\,J .$$

Set $\alpha=\pi$ and insert $v_0=\sqrt{2eV/m}$:

$$J_P=\frac{\pi^2\varepsilon_0m}{eL^2}\left(\frac{2eV}{m}\right)^{3/2}=2\pi^2\varepsilon_0\sqrt{\frac{2e}{m}}\,\frac{V^{3/2}}{L^2}.$$

The factor 2 arises from $(m/e)(2e/m)^{3/2}=2\sqrt{2e/m}$. The ion density is understood to follow the beam density, so that each current considered belongs to a neutral equilibrium. Then $J/J_P=(\alpha/\pi)^2$, and the interval of section 7 is $J_P<J<4J_P$. For $J=(1+\delta)J_P$ with small $\delta>0$, one has $\alpha-\pi=\pi\delta/2$ to first order and

$$\gamma\simeq\frac{\pi^2}{8}\,\delta\,\frac{v_0}{L}.$$

## 12. At "Child current density"

The comparison is with a different device: a plane vacuum diode without ions, with $V$ applied across its gap $L$, electrons leaving the cathode at rest, and zero field at the cathode. Its steady potential is $\phi=V(x/L)^{4/3}$. This has $\phi(0)=\phi'(0)=0$ and $\phi(L)=V$, and the current density that it implies is

$$J_C=\varepsilon_0\phi''\sqrt{\frac{2e\phi}{m}}=\frac49\,\varepsilon_0\sqrt{\frac{2e}{m}}\,\frac{V^{3/2}}{L^2}.$$

The powers of $x$ cancel, as a steady current requires. Division gives

$$\frac{J_P}{J_C}=2\pi^2\cdot\frac94=\frac{9\pi^2}{2}.$$

$V$ and $L$ drop out of the ratio, although $V$ accelerates the beam ahead of the drift space in one device and across the gap in the other.

## 13. At "fixed": a test of the ion premise

Let cold ions of mass $M$, initially at rest, respond to a mode with growth rate $\gamma$. Their linear equations are

$$\gamma v_{i1}=-\frac eM\partial_x\phi_1,\qquad \gamma n_{i1}=-n_0\partial_xv_{i1}.$$

Eliminate $v_{i1}$ and use $\partial_x^2\phi_1=(e/\varepsilon_0)(n_1-n_{i1})$:

$$\frac{n_{i1}}{n_1-n_{i1}}=\frac{\omega_{pi}^2}{\gamma^2},\qquad \omega_{pi}^2=\frac{n_0e^2}{\varepsilon_0M}.$$

Fixed ions require this ratio to be small. It rises without bound as $\gamma\to0$, so $J_P$ is the limit of the fixed-ion model, and the premise fails for mobile ions sufficiently close to that limit. With the growth law of section 11 and $\omega_{pi}\simeq\pi\sqrt{m/M}\,v_0/L$, the ratio reaches 1 at the excess

$$\delta_i\simeq\frac8\pi\sqrt{\frac mM}.$$

## 14. A drift tube in thin nitrogen

Take a beam accelerated through 1000 V, a drift space of 10 cm between its end electrodes, and nitrogen at 10⁻³ Pa and 300 K. The neutralising ions are taken to be singly charged N₂ ions of mass 28 amu. The tube is treated as the plane model above.

| Quantity | Value |
|---|---|
| beam speed $v_0$ | 1.88 × 10⁷ m/s |
| transit time $L/v_0$ | 5.33 ns |
| beam density at the limit | 1.09 × 10⁸ cm⁻³ |
| Pierce limit $J_P$ | 32.8 mA/cm² |
| Child value $J_C$ | 0.738 mA/cm² |
| ratio $J_P/J_C$ | 44.4 |

The kinetic energy is 0.196 percent of $mc^2$, in keeping with Newtonian mechanics.

**Gas.** The ideal-gas law gives a molecular density $n_g=p/(k_BT)$ of 2.41 × 10¹¹ cm⁻³. The ions needed at the limit amount to a fraction 4.52 × 10⁻⁴ of it. For an assumed total collision cross-section $Q$ of 2 × 10⁻²⁰ m², an electron makes on average $n_gQL$ = 4.83 × 10⁻⁴ collisions per crossing, which supports the collisionless premise in this model.

**Above the limit.** Let the neutralised beam carry 1.1 times $J_P$. Then $\alpha$ = 3.29, and the relation of section 5 has the positive root $\sigma$ = 0.116; the first-order law gives 0.123. The perturbation grows by a factor $e$ in $1/\gamma$ = 46.2 ns. If each collision creates at most one ion, the beam adds at most a fraction 0.00418 of its own density in new ions during that time.

**Ions.** The ratio $\omega_{pi}^2/\gamma^2$ is 0.0159, so the fixed-ion premise is consistent with the computed growth. The excess $\delta_i$ at which the ratio would reach 1 is 1.13 percent. For this model tube the limiting current density is therefore 32.8 mA/cm².